Linear noise approximation and the Lyapunov equation: margin comments

[1] What the symbols count

A well-mixed patch has V sites and holds n_j particles of species j. Reaction r changes n by the vector s_r, with probability w_r(n) dt in the time dt, where w_r(n) = V f_r(n/V) + O(1) for large V. The vectors s_r are the columns of the matrix S. The rate f_r counts events per site, not particles: for A + A → 0 take w = k₂n(n−1)/V, so f = k₂φ², and A is lost at the rate 2f.

Write n = Vφ + √V ξ, with dφ/dt = S f(φ). Let J be the matrix of derivatives of S f with respect to φ, and C the covariance of ξ. For V → ∞ the claims are

dC/dt = J C + C Jᵀ + B,  B = S diag(f) Sᵀ,

and, in a stationary state where all eigenvalues of J have negative real parts,

K(ω) = (J + iω)⁻¹ B (Jᵀ − iω)⁻¹.

Here K(ω) = ∫ e^{iωτ} ⟨ξ(t+τ) ξ(t)ᵀ⟩ dτ over all τ, so that C = ∫ K(ω) dω/2π.

[2] First derivation: expand the master equation

The probability P(n,t) obeys

∂P/∂t = Σ_r [w_r(n − s_r) P(n − s_r) − w_r(n) P(n)].

Let Π(ξ,t) be the density of ξ, proportional to P at n = Vφ + √V ξ. The time derivative in the master equation is taken at fixed n. At fixed n, ξ moves with velocity −√V dφ/dt, so the left side becomes

∂Π/∂t − √V (dφ/dt)·∇Π.

On the right, shifting n by −s_r shifts ξ by −s_r/√V. The bracket is therefore the operator

−V^(−1/2) s_r·∇ + ½V⁻¹(s_r·∇)² + O(V^(−3/2))

acting on w_rΠ, where

w_r = V f_r(φ) + √V ξ·∂f_r/∂φ + O(1).

Order √V: the right side is −Σ_r f_r s_r·∇Π. It cancels the term on the left because dφ/dt = S f.

Order 1: two products survive, the first derivative with the slope of f_r and the second derivative with f_r itself. The O(1) part of w_r, which holds the difference between n(n−1) and n², enters at order V^(−1/2) and drops out. What remains is

∂Π/∂t = −Σ_jk J_jk ∂_j(ξ_kΠ) + ½ Σ_jk B_jk ∂_j∂_kΠ.

Multiply by ξ_i and integrate by parts: d⟨ξ⟩/dt = J⟨ξ⟩. Multiply by ξ_iξ_l instead. The second derivative acts on the product in two orders, which turns ½B into ½(B_il + B_li) = B_il, so

d⟨ξξᵀ⟩/dt = J⟨ξξᵀ⟩ + ⟨ξξᵀ⟩Jᵀ + B.

The product ⟨ξ⟩⟨ξ⟩ᵀ obeys the same equation without B. Subtracting it leaves the Lyapunov equation for C.

For the spectrum, apply the equation for the mean to a start from a known ξ(t). In the stationary state this gives ⟨ξ(t+τ)ξ(t)ᵀ⟩ = e^{Jτ}C for τ > 0, and C e^{Jᵀ|τ|} for τ < 0. The two half-line integrals add to

K = −(J + iω)⁻¹C − C(Jᵀ − iω)⁻¹ = −(J + iω)⁻¹ [J C + C Jᵀ] (Jᵀ − iω)⁻¹.

The terms ±iωC have cancelled. The bracket equals −B, which gives the stated K.

[3] Second derivation: follow the path, not the density

Give each reaction its own independent Poisson process Y_r of unit rate. Then

n(t) = n(0) + Σ_r s_r Y_r(∫₀ᵗ w_r(n(u)) du).

By the functional central limit theorem, [Y_r(Vu) − Vu]/√V tends to a standard Brownian motion W_r(u). By Kurtz's law of large numbers, n/V tends to φ on a finite time window. Subtract Vφ(t), divide by √V and let V → ∞:

ξ(t) = ξ(0) + ∫₀ᵗ J ξ du + M(t),  M(t) = Σ_r s_r W_r(∫₀ᵗ f_r(φ(u)) du).

The term with J is the limit of √V S[f(φ + ξ/√V) − f(φ)]. The increments of M are independent, and in the time dt their covariance is Σ_r s_r s_rᵀ f_r dt = B dt. No factor ½ appears, because B is a variance per time.

Let U(t,u) solve ∂U/∂t = J(t)U with U(u,u) = 1. Then

ξ(t) = U(t,0)ξ(0) + ∫₀ᵗ U(t,u) dM(u),

C(t) = U(t,0)C(0)U(t,0)ᵀ + ∫₀ᵗ U(t,u)B(u)U(t,u)ᵀ du.

Differentiate C(t). The upper limit gives B, and the two factors U give J C + C Jᵀ. This is the Lyapunov equation again.

For the spectrum, take a stationary stretch of length Θ and set X = ∫₀^Θ e^{iωt}ξ dt and N = ∫₀^Θ e^{iωt}dM. Integration by parts gives

(J + iω)X = −N + e^{iωΘ}ξ(Θ) − ξ(0).

Since ⟨NN†⟩ = ΘB while the end terms keep a bounded variance, ⟨XX†⟩/Θ tends to (J + iω)⁻¹B(Jᵀ − iω)⁻¹. This limit is K(ω).

[4] What each route assumes

Both: finitely many reactions, the scaling of w_r in [1], a solution φ on the time window, and V → ∞ at fixed time. The spectrum adds stationarity of the limiting linear process and negative real parts for all eigenvalues of J.

First route: Π is smooth in ξ, so that the shift can be expanded; f is twice differentiable near φ; Π falls off fast enough for the boundary terms to vanish. The spectrum also uses the Markov property.

Second route: f is continuously differentiable near φ; ξ(0) has a limit with finite covariance and is independent of the Y_r. C is then the covariance of the limiting process.

[5] Where 3/4 and 1 come from

The Fano factor is variance over mean, here C/φ. For one species the stationary equation gives C = B/(−2J).

0 → A at rate k₁, A + A → 0 at rate k₂φ²: the balance is k₁ = 2k₂φ², J = −4k₂φ, and B = k₁ + 4k₂φ² = 6k₂φ². The Fano factor is 3/4.

0 → A + A, A + A → 0: the balance is k₁ = k₂φ², J = −4k₂φ, and B = 4k₁ + 4k₂φ² = 8k₂φ². The Fano factor is 1.

The first value also follows without expanding the master equation. With G(z) = Σ P(n)zⁿ, u = 1 + z and r = V√(k₁/k₂), the stationary master equation is u d²G/du² = r²G. Each adsorption flips the parity of n at a rate independent of n, and pair loss keeps it, so even and odd n are equally likely and G = 0 at u = 0. This selects G ∝ √u I₁(2r√u), with I₀ and I₁ the modified Bessel functions. Set μ = Vφ = r/√2. The derivatives at z = 1 give the mean μ I₀(4μ)/I₁(4μ) and ⟨n(n−1)⟩ = μ², hence

Fano factor = 1 + μ [I₁(4μ)/I₀(4μ) − I₀(4μ)/I₁(4μ)].

Since I₀(x)/I₁(x) = 1 + 1/(2x) + O(x⁻²), the limit for large μ is 3/4. For an assumed μ = 50 the formula gives 0.7494.

[6] What must go to zero for a divergence

Let l be a left eigenvector, lJ = λl. Multiplying the stationary Lyapunov equation by l and l† gives

l C l† = l B l† / (−2 Re λ).

The real part of λ decides, not λ itself. With l normalised, the variance diverges as Re λ → 0⁻ if l B l† stays above a positive bound. A conserved combination has lS = 0, so λ = 0 and l B l† = 0; its variance keeps its initial value.

[7] Quasi-cycles near a Hopf point

Take a model patch of a metal contact film in a process gas, with adsorbed species X and Y and rates that do not depend on the number of vacant sites. The steps and their rates are

0 → X: ka
X → Y: kbx
2X + Y → 3X: kcx²y
X → 0: kx

With q = ca², the fixed point is x = a, y = ab/q, and

J = k [[b−1, q], [−b, −q]],  B = 2ka [[1+b, −b], [−b, b]].

The eigenvalues obey λ² + k(1+q−b)λ + k²q = 0. The fixed point is stable for b < 1+q. At b = 1+q the eigenvalues are ±ik√q: neither is zero, but both real parts are.

Solving the Lyapunov equation gives C_xy = −2ab/(1+q−b) and the same Fano factor for both species:

C_xx/x = C_yy/y = (1+q+b)/(1+q−b).

It diverges at the Hopf point. The spectrum of X is

K_xx(ω) = 2ka [k²q² + (1+b)ω²] / [(k²q − ω²)² + k²(1+q−b)²ω²].

Setting its derivative with respect to ω² to zero gives one positive root if 1+b+2q > (1+q−b)²:

ω² = k²q {√[q² + (1+b)(1+b+2q−(1+q−b)²)] − q}/(1+b).

K_xx rises from ω = 0 and falls at large ω, so this root is a maximum. Noise thus drives a quasi-cycle although the fixed point is stable.

Assume V = 10⁶, k = 10 s⁻¹, a = 0.05, b = 1.7 and q = 0.8. The Fano factor is then 35.0, the relative rms fluctuation of n_X is 0.0265, and the spectrum peaks at the angular frequency 8.94 s⁻¹. A deviation of the mean decays at the rate k(1+q−b)/2 = 0.500 s⁻¹.